# Channel conductance of an amorphous transistor with exponential tail states

An n-channel thin-film transistor has an amorphous semiconductor film of thickness \(d\) and permittivity \(\varepsilon\) on an insulator of capacitance \(C_i\) per area. Extended states above the transport edge have a constant density of states \(g_0\) and carry current with mobility \(\mu_0\). Below the edge lies a tail of localized states. At depth \(s\ge 0\) below the edge its density is

\[
g(s)=\frac{N_t}{kT_0}\,e^{-s/kT_0},\qquad N_t=g_0kT_0 ,
\]

so that the density of states is continuous at the edge. An electron in the tail does not move until it is thermally released (multiple trapping). The Fermi level lies at depth \(w\) below the edge, and \(q>0\) is the elementary charge. The overdrive \(V\) is the voltage across the insulator, measured from flat band. For a hole channel the signs of charge and voltage are reversed and \(s\), \(w\) are measured into the gap from the valence edge; the formulas are unchanged.

## (a) Trapped and free electrons

**Find the trapped density \(n_t\) and the free density \(n_f\) as functions of \(w\) for \(T<T_0\), and relate one to the other.**

**Solution.** A state at depth \(s\) is occupied with probability \(1/(1+e^{(w-s)/kT})\). Let \(a=T/T_0\). When the Fermi level is deep, most trapped electrons sit near it, and the integral over \(s\) may be extended to \(-\infty\) at small cost. Substitute \(y=e^{(w-s)/kT}\), so that \(ds=-kT\,dy/y\) and \(e^{-s/kT_0}=e^{-w/kT_0}y^{a}\):

\[
n_t\simeq N_t\,a\,e^{-w/kT_0}\int_0^\infty\frac{y^{a-1}}{1+y}\,dy .
\]

Call the integral \(I\). It converges for \(0<a<1\). A contour around the cut on the positive real axis encloses the pole at \(y=e^{i\pi}\) and gives

\[
\left(1-e^{2\pi i(a-1)}\right)I=2\pi i\,e^{i\pi(a-1)}
\quad\Rightarrow\quad
I=-\frac{\pi}{\sin\pi(a-1)}=\frac{\pi}{\sin\pi a}.
\]

Hence

\[
n_t=N_t\theta\,e^{-w/kT_0},\qquad \theta=\frac{\pi a}{\sin\pi a}.
\]

The extension added states with \(s<0\) that do not exist. Their occupation is nearly \(e^{-(w-s)/kT}\), so the excess is

\[
\frac{N_t}{kT_0}e^{-w/kT}\int_{-\infty}^0 e^{s(1/kT-1/kT_0)}ds=N_t\frac{a}{1-a}\,e^{-w/kT}.
\]

This falls faster with \(w\) than \(n_t\) does, but its coefficient diverges as \(T\to T_0\).

For the extended states, with \(w\) several \(kT\),

\[
n_f=g_0\int_0^\infty e^{-(w+E)/kT}dE=g_0kT\,e^{-w/kT}.
\]

Since \(e^{-w/kT}=(e^{-w/kT_0})^{T_0/T}\),

\[
n_f=g_0kT\left(\frac{n_t}{N_t\theta}\right)^{T_0/T}.
\]

The free density grows faster than the trapped density, because raising the Fermi level changes \(n_f\) on the energy scale \(kT\) and \(n_t\) on the larger scale \(kT_0\).

## (b) The accumulation layer

**Let nearly all the charge be trapped, and let the film be thick enough for the field to vanish inside it. Find the surface density and the profile of \(n_t\).**

**Solution.** Let \(x\) run from the insulator into the film, and let \(F>0\) be the field along \(x\). The electron energy rises away from the gate, and Gauss's law holds for negative charge:

\[
\frac{dw}{dx}=qF,\qquad \frac{dF}{dx}=-\frac{q\,n_t}{\varepsilon},\qquad F_s\equiv F(0)=\frac{C_iV}{\varepsilon}.
\]

Dividing the second equation by the first gives \(F\,dF=-(n_t/\varepsilon)\,dw\). Integrate from depth \(w\) to the interior, where \(F\) and \(n_t\) are negligible:

\[
\frac{F^2}{2}=\frac1\varepsilon\int_w^\infty n_t(w')\,dw'=\frac{kT_0\,n_t(w)}{\varepsilon}.
\]

At the surface this becomes

\[
n_{ts}=\frac{\varepsilon F_s^2}{2kT_0}\propto V^2 .
\]

For the profile, the same relation gives \(F=F_s e^{-(w-w_s)/2kT_0}\), where \(w_s\) is the surface value of \(w\). Then \(dw/dx=qF\) separates:

\[
\int_{w_s}^{w}e^{(w'-w_s)/2kT_0}dw'=qF_sx
\quad\Rightarrow\quad
e^{(w-w_s)/2kT_0}=1+\frac{x}{L},\qquad L=\frac{2kT_0}{qF_s}.
\]

Therefore \(n_t(x)=n_{ts}/(1+x/L)^2\). Its integral is \(n_{ts}L=\varepsilon F_s/q=C_iV/q\), which is the induced sheet density, as it must be. The sheet density grows as \(V\) while the layer thickness \(L\) shrinks as \(1/V\); this is why the surface density grows as \(V^2\).

## (c) The conductance

**Find how the sheet conductance depends on \(V\), and state when the drain bias is small enough for the result to apply.**

**Solution.** Raising the profile to the power \(T_0/T\) gives \(n_f(x)=n_{fs}(1+x/L)^{-2T_0/T}\). The free sheet density is

\[
S_f=\int_0^\infty n_f\,dx=\frac{n_{fs}L}{m},\qquad m=\frac{2T_0}{T}-1 .
\]

With \(n_{fs}\) from part (a), the sheet conductance is

\[
G=q\mu_0S_f=q\mu_0\,g_0kT\;\frac{2kT_0}{m\,qF_s}\left(\frac{\varepsilon F_s^2}{2kT_0N_t\theta}\right)^{T_0/T}.
\]

Since \(F_s\propto V\), the bracket contributes \(V^{2T_0/T}\) and the layer thickness contributes \(V^{-1}\):

\[
G\propto V^{\,2T_0/T-1}.
\]

The effective mobility, defined by \(G=\mu_{\rm eff}C_iV\), scales as \(V^{2T_0/T-2}\). It rises with overdrive although \(\mu_0\) is constant, because a larger fraction of the charge is free.

With a drain bias \(V_D\), and with the small change of surface potential along the channel neglected, the local overdrive falls from \(V\) to \(V-V_D\) along a channel of width \(Z\) and length \(\ell\). Current continuity gives \(I\ell=Z\int_0^{V_D}G(V-u)\,du\). Expanding \(G(V-u)\simeq G(V)(1-mu/V)\),

\[
I\simeq\frac{Z}{\ell}\,G(V)\,V_D\left(1-\frac{mV_D}{2V}\right).
\]

The linear regime therefore requires \(mV_D/2V\ll1\).

The exponent was tested by integrating Poisson's equation numerically from the back of a 1000 nm film, with the ideal densities of part (a), free charge left out of the space charge, and the parameters of part (e). At 5 V the local exponent \(d\ln G/d\ln V\) came out as 3.177, 2.480 and 1.608 at 250, 300 and 400 K. The formula gives 3.178, 2.481 and 1.611.

## (d) Two cases with another exponent

**Find the exponent for a film much thinner than \(L\), and for \(T\) well above \(T_0\).**

**Solution.** In a very thin film the field falls linearly from \(F_s\) to zero, so \(w\) changes by \(qF_sd/2=kT_0\,d/L\). If this is much less than \(kT\), both densities are uniform. The layer can no longer shrink, and

\[
n_t=\frac{C_iV}{qd}\propto V,\qquad G=q\mu_0n_fd\propto V^{T_0/T}.
\]

A numerical solution with the ideal densities of part (a) for a 0.2 nm film, which is a mathematical limit and not a device, gives 1.7407, equal to \(T_0/T\) to the digits shown. The result also needs a deep Fermi level. At this thickness and 5 V it lies only about \(2.6kT\) below the edge, and with the cut-off tail and the free charge included the exponent is 1.90; for films of 2 nm and 5 nm it is about 1.78.

For \(T>T_0\) the integral in part (a) no longer converges when extended to \(-\infty\). The trapped electrons now sit near the edge, where the occupation is \(e^{-(w-s)/kT}\):

\[
n_t\simeq\frac{N_t}{kT_0}e^{-w/kT}\int_0^\infty e^{-s(1/kT_0-1/kT)}ds=N_t\frac{a}{a-1}\,e^{-w/kT}.
\]

As long as the Fermi level stays several \(kT\) below the edge, trapped and free densities then have a fixed ratio. A fixed fraction of \(C_iV\) is mobile, and \(G\propto V\). With \(kT_0=kT/2\) and \(V=1\) V, the numerical exponent is 1.001, whereas \(2T_0/T-1\) would be zero. Close to \(T_0\) the filling of the deeper tail states still matters: with \(kT_0=kT/1.1\) the exponent is 1.10 at 1 V and 1.18 at 5 V.

## (e) A hole channel in hydrogenated amorphous silicon

**Evaluate the result at \(V=5\) V and 300 K for these rough typical parameters: \(kT_0=45\) meV, \(g_0=2\times10^{21}\) cm⁻³ eV⁻¹, \(\mu_0=1\) cm²/Vs, a film of relative permittivity 11.8, and 300 nm of nitride with \(C_i=20.66\) nF/cm².**

**Solution.** With \(kT=25.85\) meV, \(T_0/T=1.741\) and

\[
m=2(1.741)-1=2.48 .
\]

The surface field is \(F_s=C_iV/\varepsilon=0.0989\) MV/cm. The accumulation length is

\[
L=\frac{2(0.045\ \text{V})}{0.0989\ \text{MV/cm}}=9.1\ \text{nm}.
\]

The induced sheet density is \(C_iV/q=6.45\times10^{11}\) cm⁻². Dividing by \(L\) gives \(n_{ts}=7.08\times10^{17}\) cm⁻³. With \(N_t=9.0\times10^{19}\) cm⁻³ and \(\theta=1.855\),

\[
w_s=0.045\,\ln\frac{9.0\times10^{19}\times1.855}{7.08\times10^{17}}=0.246\ \text{eV}.
\]

The free density at the surface is

\[
n_{fs}=5.17\times10^{19}\,e^{-0.2458/0.02585}=3.8\times10^{15}\ \text{cm}^{-3},
\]

about 0.5% of the trapped density, as the derivation assumed. Then

\[
S_f=\frac{3.835\times10^{15}\times9.10\times10^{-7}}{2.481}=1.41\times10^{9}\ \text{cm}^{-2},
\]

so \(G=q\mu_0S_f=2.25\times10^{-10}\) S per square and \(\mu_{\rm eff}=S_f/(C_iV/q)\times\mu_0=2.2\times10^{-3}\) cm²/Vs. Doubling the overdrive to 10 V multiplies \(G\) by \(2^{2.48}=5.6\), to \(1.26\times10^{-9}\) S. A drain bias of 0.1 V lowers the current by 2.5% relative to \((Z/\ell)GV_D\).

## (f) What a real film changes

**Let the film be 100 nm thick and contain a uniform density \(N_d=10^{16}\) cm⁻³ of deep states, all charged. How does this alter the exponent, and may the deep charge be treated as a threshold voltage?**

**Solution.** Let \(w_b\) and \(n_b\) be the Fermi depth and trapped density at the back, where the field is zero. With the deep charge added, the integral of part (b) becomes

\[
\frac{\varepsilon F_s^2}{2}=kT_0(n_{ts}-n_b)+N_d(w_b-w_s).
\]

The last term takes a share of the field energy, so \(n_{ts}\) is reduced by the fraction

\[
\delta\simeq\frac{N_d(w_b-w_s)}{\varepsilon F_s^2/2}
=\frac{10^{16}\times0.21}{0.045\times7.08\times10^{17}}=0.066 ,
\]

using \(w_b=0.455\) eV at 5 V. Apart from the slow change of \(w_b-w_s\), \(\delta\propto V^{-2}\). Then \(d\ln(1-\delta)/d\ln V\simeq2\delta\), and since \(n_f\propto n_t^{T_0/T}\) the exponent rises by about \(2(T_0/T)\delta=0.23\). The numerical solution gives a rise of 0.27, of which 0.217 comes from the surface density and 0.057 from the changed profile. In the surface part, the growth of \(w_b-w_s\) with \(V\) takes off about 0.05. This is nearly made up by the factor \(1/(1-\delta)\) dropped above and by the smaller \(n_b\) that the deep charge leaves at the back.

The finite thickness acts the other way. The density \(n_b\) adds to \(n_{ts}\), and at a given \(n_t\) the field is weaker, so the free carriers extend further into the film. Both effects fade as \(V\) rises; the finite thickness lowers the exponent by 0.23 at 2.5 V, 0.09 at 5 V and 0.03 at 10 V. The cut-off of the tail and the space charge of free holes raise it by just under 0.01 at 5 V and by 0.03 at 10 V. With all these effects included, the results are:

| \(V\) (V) | \(G\), power law (S) | \(G\), fuller model (S) | local exponent |
|---|---|---|---|
| 2.5 | 4.0 × 10⁻¹¹ | 2.8 × 10⁻¹¹ | 3.04 |
| 5 | 2.25 × 10⁻¹⁰ | 2.01 × 10⁻¹⁰ | 2.68 |
| 10 | 1.26 × 10⁻⁹ | 1.23 × 10⁻⁹ | 2.57 |

Relative to the power law, the conductance is 30% lower at 2.5 V and 2% lower at 10 V.

The deep charge of the whole film corresponds to \(V_d=qN_dd/C_i=0.78\) V. By Gauss's law it shifts the sheet charge held in the tail rigidly, to \(C_i(V-V_d)/q\). The conductance of this film does not follow that shift, because it is governed by the surface density, which the relation above reduces only through the term \(N_d(w_b-w_s)\). With the ideal densities of part (a), the voltage shift that reproduces \(G\) from the same film without deep charge is 0.51, 0.35 and 0.23 V at 2.5, 5 and 10 V. Only in a film much thinner than \(L\), where the densities are uniform, does the deep charge act as a rigid threshold. If \(V_d\) is nevertheless subtracted, the apparent exponent at 5 V is

\[
\frac{d\ln G}{d\ln(V-V_d)}=2.68\,\frac{V-V_d}{V}=2.26 .
\]

Inverting \(m=2T_0/T-1\) then gives \(kT_0=(m+1)kT/2=42\) meV with the subtraction and 48 meV without it. The true value in the model is 45 meV. A tail width read from a measured exponent thus depends on the chosen zero of overdrive.

**Comparison with real devices.** Common amorphous silicon transistors use the electron channel, with a field-effect mobility of very roughly 1 cm²/Vs; the hole channel computed here is far poorer because its tail is wider and because the edge mobility of holes is lower than that of electrons. One assumption that a real film can easily break is that deep charge is small. At \(10^{17}\) cm⁻³, charging all the deep states would take 7.8 V, and the law could not be reached at 5 V. With the drift of the surface Fermi depth from part (b), \(dw_s/dV=-2kT_0/V\), interface states of \(10^{11}\) cm⁻² eV⁻¹ would take about 1.4% of the charge added at 5 V. The surface potential, which separates \(V\) from the applied gate voltage, drifts by 0.13 V between 2.5 and 10 V. The insulator field at 10 V is 0.33 MV/cm, well below the breakdown field of good nitride, which is roughly several MV/cm. Contact resistance is left out, and it may be serious for holes.

Quantum confinement is harder to judge. For a free-electron mass, a coherent hole in a constant field equal to \(F_s\) would have a confinement energy of 36 meV. The decay of the field over the length \(L\) lowers this to about 33 meV, still more than \(kT\). The scattering broadening \(\hbar/\tau\) implied by \(\mu_0\) is about 1.2 eV, so separate subbands are not resolved. If free holes were nevertheless excluded from the first 0.3 nm, an assumed distance, the profile of part (c) would multiply \(S_f\) by \((1+0.3\ \text{nm}/L)^{-m}\). This removes about 8% of the conductance and lowers the exponent by 0.08.

**The electron channel.** With a tail of roughly 30 meV, \(T_0/T=1.16\) and the law gives an exponent of 1.32. The fuller model, with the same film, deep charge and \(g_0\), gives 1.64 at 5 V, and a free sheet density 27% above the law. One cause can be sized from part (a). Subtracting the missing tail states and adding the free electrons changes the total density by

\[
-\left(N_t\frac{a}{1-a}-g_0kT\right)e^{-w/kT}=-N_t\frac{a^2}{1-a}\,e^{-w/kT},
\]

where \(g_0kT=aN_t\). At the surface Fermi depth that the law predicts, about 0.18 eV, this is some 30% of \(n_t\), against 0.7% for the hole channel. The Fermi level must move closer to the edge to hold the same charge, which raises the free density. The deep charge partly offsets this rise in density, but it too raises the exponent. The condition \(T<T_0\) is therefore not sufficient for accuracy: the correction must also be small at the Fermi depth in use. The numerical output below lists the exponents of the law and of the fuller model for both channels.

## Calculated quantities

```
INPUTS (rough, a-Si:H hole channel)
temperature 300 K; tail width kT0 45 meV; T0 522.2 K
kT 25.85 meV; T0/T 1.7407; T/T0 0.5745
edge density of states 2.0e+21 cm^-3 eV^-1; edge mobility 1.0 cm2/Vs
film 100 nm; insulator 300 nm
relative permittivity: film 11.8, insulator 7.0
deep charge 1.0e+16 cm^-3; drain bias 0.1 V
POWER LAW AT 5 V OVERDRIVE
exponent 2T0/T-1: 2.4814; mobility exponent 1.4814
insulator capacitance 20.66 nF/cm2
occupation factor 1.8554
tail density Nt 9.000e+19 cm^-3
edge free density g0 kT 5.170e+19 cm^-3
surface field 0.0989 MV/cm; accumulation length 9.103 nm
surface trapped density 7.083e+17 cm^-3
surface Fermi depth 0.2458 eV
surface free density 3.835e+15 cm^-3
total sheet density 6.447e+11 cm^-2
free sheet density 1.407e+09 cm^-2
effective mobility 2.182e-03 cm2/Vs
THICK-FILM POISSON SOLUTION
T 250 K: exponent law 3.1776, numerical 3.1765
T 300 K: exponent law 2.4814, numerical 2.4800
T 400 K: exponent law 1.6110, numerical 1.6082
SHEET CONDUCTANCE, LAW AND FULLER MODEL
V 2.5 V: law 4.037e-11 S, fuller 2.842e-11 S, exponent 3.043
V 5.0 V: law 2.254e-10 S, fuller 2.008e-10 S, exponent 2.676
V 10.0 V: law 1.259e-09 S, fuller 1.229e-09 S, exponent 2.574
LIMITS (local exponents)
0.2 nm film (mathematical limit): 1.7407; T0/T 1.7407
tail width kT/2, 1 V: 1.0011
EXPONENT SHIFTS AT 5 V
film thickness 100 nm: -0.0880
tail cut-off and free charge: +0.0083
deep charge: +0.2731
0.3 nm layer without free carriers: -0.0793
conductance lost to that layer 7.9 %
deep charge as a voltage 0.776 V
apparent exponent if that voltage is subtracted 2.261
OTHER NEGLECTED EFFECTS
surface-potential drift, 2.5 to 10 V: 0.132 V
Fermi depth at back interface, 5 V: 0.455 eV
current lost to finite drain bias 2.46 %
insulator field at 10 V 0.333 MV/cm
interface states 1e11 cm^-2 eV^-1: 1.40 % of added charge
coherent confinement energy (free mass) 36.2 meV
scattering broadening hbar/tau (free mass) 1.16 eV
ELECTRON CHANNEL, NARROWER TAIL, 5 V
tail width 30 meV; T0/T 1.1605
exponent law 1.3209, fuller model 1.6440
free sheet density, fuller model over law 1.270
```
